**Isotope effect of beta-hydride elimination from lost zero-point energy**

The program tests the estimate k_H/k_D ≈ exp[(ν_H − ν_D)/(2κT)], where ν_H and ν_D are the harmonic C–H and C–D stretching wavenumbers, κ is the Boltzmann constant in per cm per kelvin, and T is the temperature. It diagonalizes the oscillator Hamiltonian on a grid and asserts that Boltzmann sums over the levels reproduce the closed ratio sinh(ν_H/2κT)/sinh(ν_D/2κT) at 300, 450 and 600 K. It also asserts that the real reduced masses predict the C–D wavenumber within 2 per cm, and that the activation-energy difference agrees with the lost zero-point difference within one percent. An explicit level sum at a formal high temperature tests the classical limit ν_H/ν_D. For 2900 and 2130 per cm at 450 K, the output gives 3.424 from the zero-point formula and 3.428 from the level sums. The cancellation of all other isotope-dependent factors and the absence of tunnelling are assumptions of the model and are not tested.

## Numerical check

```python
"""
Result under test: if a C-H stretch becomes the reaction coordinate of
beta-hydride elimination and all its zero-point energy is lost, then
    k_H/k_D ~ exp((nu_H - nu_D) / (2 kappa T)),
which is near 3.4 for nu_H = 2900 and nu_D = 2130 per cm at T = 450 K.
nu_H, nu_D : harmonic stretching wavenumbers of C-H and C-D (per cm)
kappa      : Boltzmann constant divided by h c (per cm per kelvin)
T          : temperature (kelvin)
Model: transition-state theory, no tunnelling, one potential for both
isotopes, and cancellation of all other isotope-dependent factors.
The grid calculation uses Hartree atomic units internally.
"""
import numpy as np
from scipy import constants as const

nu_H, nu_D, T = 2900.0, 2130.0, 450.0
kappa = const.k / (const.h * const.c) / 100.0
hartree_cm = const.physical_constants["hartree-inverse meter relationship"][0] / 100.0


def zero_point_ratio(temperature):
    """Rate ratio from the lost zero-point energy alone."""
    return np.exp((nu_H - nu_D) / (2.0 * kappa * temperature))


def full_ratio(temperature):
    """Closed rate ratio including excited stretch levels."""
    x_H = nu_H / (2.0 * kappa * temperature)
    x_D = nu_D / (2.0 * kappa * temperature)
    return np.sinh(x_H) / np.sinh(x_D)


def grid_levels(mass, force_constant, count=12):
    """Lowest oscillator levels in per cm, from a sinc-function grid."""
    x = np.linspace(-2.0, 2.0, 201)
    dx = x[1] - x[0]
    index = np.arange(x.size)
    diff = index[:, None] - index[None, :]
    safe = np.where(diff == 0, 1, diff)
    sign = np.where(diff % 2 == 0, 1.0, -1.0)
    kinetic = np.where(diff == 0, np.pi**2 / 3.0, 2.0 * sign / safe**2)
    kinetic = kinetic / (2.0 * mass * dx**2)
    hamiltonian = kinetic + np.diag(0.5 * force_constant * x**2)
    return np.linalg.eigvalsh(hamiltonian)[:count] * hartree_cm


def level_sum(levels, temperature):
    """Partition function with energies measured from the potential minimum."""
    return np.sum(np.exp(-levels / (kappa * temperature)))


# Reduced masses in electron masses; atomic binding energy is negligible.
mass_H = const.m_p / const.m_e + 1.0
mass_D = const.physical_constants["deuteron mass"][0] / const.m_e + 1.0
mass_C = 12.0 * const.physical_constants["atomic mass constant"][0] / const.m_e
mu_CH = mass_C * mass_H / (mass_C + mass_H)
mu_CD = mass_C * mass_D / (mass_C + mass_D)
force_constant = mu_CH * (nu_H / hartree_cm) ** 2

# The given pair fixes an effective mass ratio; real masses are tested too.
levels_H = grid_levels(mu_CH, force_constant)
levels_D = grid_levels(mu_CH * (nu_H / nu_D) ** 2, force_constant)
levels_CD = grid_levels(mu_CD, force_constant)
predicted_D = levels_CD[1] - levels_CD[0]

# Zero-point energies from diagonalization against half the wavenumber.
assert abs(levels_H[0] - nu_H / 2.0) < 1e-4
assert abs(levels_D[0] - nu_D / 2.0) < 1e-4

# One force constant and real masses: data are rounded to about 10 per cm.
assert abs(predicted_D - nu_D) < 2.0

# Rate ratio from computed levels against the closed formula.
for temperature in (300.0, T, 600.0):
    numerical = level_sum(levels_D, temperature) / level_sum(levels_H, temperature)
    assert abs(numerical / full_ratio(temperature) - 1.0) < 1e-6

# Zero-point estimate: excited levels may change it by a few parts per thousand.
grid_ratio = level_sum(levels_D, T) / level_sum(levels_H, T)
real_mass_ratio = level_sum(levels_CD, T) / level_sum(levels_H, T)
estimate = zero_point_ratio(T)
assert abs(grid_ratio / estimate - 1.0) < 0.002
assert abs(real_mass_ratio / estimate - 1.0) < 0.005
assert abs(estimate - 3.4) < 0.05

# Activation-energy difference from the slope of ln(k_H/k_D) against 1/T.
T_low, T_high = T - 1.0, T + 1.0
log_low = np.log(level_sum(levels_D, T_low) / level_sum(levels_H, T_low))
log_high = np.log(level_sum(levels_D, T_high) / level_sum(levels_H, T_high))
activation_difference = kappa * (log_low - log_high) / (1.0 / T_low - 1.0 / T_high)
zero_point_loss = levels_H[0] - levels_D[0]
# Thermal excitation of the C-D stretch shifts the slope by under one percent.
assert abs(activation_difference / zero_point_loss - 1.0) < 0.01

# Classical limit from explicit harmonic level sums at a formal temperature.
T_classical = 1.0e5
n = np.arange(5000)
classical_ratio = (level_sum((n + 0.5) * nu_D, T_classical)
                   / level_sum((n + 0.5) * nu_H, T_classical))
assert abs(classical_ratio / (nu_H / nu_D) - 1.0) < 1e-4
assert abs(zero_point_ratio(T_classical) - 1.0) < 0.01

print(f"C-H stretching wavenumber: {nu_H:.0f} per cm")
print(f"C-D stretching wavenumber: {nu_D:.0f} per cm")
print(f"Temperature: {T:.0f} K")
print(f"Reduced mass ratio C-D over C-H: {mu_CD / mu_CH:.4f} (no unit)")
print(f"C-D wavenumber predicted from masses: {predicted_D:.1f} per cm")
print(f"Zero-point energy C-H: {levels_H[0]:.1f} per cm")
print(f"Zero-point energy C-D: {levels_D[0]:.1f} per cm")
print(f"Zero-point energy difference: {zero_point_loss:.1f} per cm")
print(f"Same difference: {zero_point_loss / hartree_cm:.6f} hartree")
print(f"Boltzmann constant kappa: {kappa:.6f} per cm per K")
print(f"Thermal energy kappa T: {kappa * T:.2f} per cm")
print(f"u_H = nu_H/(kappa T): {nu_H / (kappa * T):.3f} (no unit)")
print(f"u_D = nu_D/(kappa T): {nu_D / (kappa * T):.3f} (no unit)")
print(f"Exponent (u_H - u_D)/2: {(nu_H - nu_D) / (2 * kappa * T):.4f} (no unit)")
print(f"Isotope effect, zero-point formula: {estimate:.3f} (no unit)")
print(f"Isotope effect, grid level sums: {grid_ratio:.3f} (no unit)")
print(f"Excited-level correction factor: {grid_ratio / estimate:.5f} (no unit)")
print(f"Isotope effect with real C-D mass: {real_mass_ratio:.3f} (no unit)")
print(f"Activation-energy difference from slope: {activation_difference:.1f} per cm")
for temperature in (300.0, 600.0):
    print(f"Zero-point isotope effect at {temperature:.0f} K: "
          f"{zero_point_ratio(temperature):.2f} (no unit)")
print(f"Formal classical test temperature: {T_classical:.0f} K")
print(f"Full ratio at that temperature: {classical_ratio:.4f} (no unit)")
print(f"Wavenumber ratio nu_H/nu_D: {nu_H / nu_D:.4f} (no unit)")
print(f"Zero-point formula there: {zero_point_ratio(T_classical):.4f} (no unit)")
print("finished without a failed check")
```

Running it gives:

```
C-H stretching wavenumber: 2900 per cm
C-D stretching wavenumber: 2130 per cm
Temperature: 450 K
Reduced mass ratio C-D over C-H: 1.8550 (no unit)
C-D wavenumber predicted from masses: 2129.3 per cm
Zero-point energy C-H: 1450.0 per cm
Zero-point energy C-D: 1065.0 per cm
Zero-point energy difference: 385.0 per cm
Same difference: 0.001754 hartree
Boltzmann constant kappa: 0.695035 per cm per K
Thermal energy kappa T: 312.77 per cm
u_H = nu_H/(kappa T): 9.272 (no unit)
u_D = nu_D/(kappa T): 6.810 (no unit)
Exponent (u_H - u_D)/2: 1.2310 (no unit)
Isotope effect, zero-point formula: 3.424 (no unit)
Isotope effect, grid level sums: 3.428 (no unit)
Excited-level correction factor: 1.00101 (no unit)
Isotope effect with real C-D mass: 3.432 (no unit)
Activation-energy difference from slope: 382.9 per cm
Zero-point isotope effect at 300 K: 6.34 (no unit)
Zero-point isotope effect at 600 K: 2.52 (no unit)
Formal classical test temperature: 100000 K
Full ratio at that temperature: 1.3615 (no unit)
Wavenumber ratio nu_H/nu_D: 1.3615 (no unit)
Zero-point formula there: 1.0056 (no unit)
finished without a failed check
```
